Why the oxygen K-edge minus O 1s energy misses the conduction edge

**Q:** I want the conduction edge of a gate oxide relative to the Fermi level. Suppose the oxygen K-edge absorption starts at 532.35 eV, and photoemission puts the O 1s level 530.90 eV below the Fermi level. Absorption lifts the 1s electron to the conduction edge and photoemission tells me where it started. I subtract, and the edge is 1.45 eV above the Fermi level. What could be wrong with that?

**A:** The picture treats the 1s level and the conduction edge as two fixed rungs. Write each measurement as a difference of total energies instead. Let N be the number of electrons outside the core, E₀(N) the lowest energy with the core full, and E_h(N) the lowest energy with one 1s electron missing. The ions stay where they were in the ground state. On one common energy scale, with Fermi level E_F, and provided the main photoemission line belongs to this lowest hole state, photoemission gives

B₁ₛ = E_h(N) − E₀(N) + E_F.

The last term appears because a binding energy counted from the Fermi level is the cost of moving the electron there. In absorption the 1s electron stays in the oxide. Provided the transition can reach the lowest final state, the onset is

W = E_h(N+1) − E₀(N).

Subtract the first line from the second. E₀(N) drops out:

W − B₁ₛ = E_h(N+1) − E_h(N) − E_F.

The conduction edge of the unexcited oxide is a different quantity:

E_c = E₀(N+1) − E₀(N).

Your subtraction gives the cost of adding an electron to an oxide that already contains a core hole.

**Q:** I thought the known trouble was relaxation: the other electrons rearrange around the hole. Isn't that in both measurements?

**A:** It is, and for independent electrons it cancels. E_h(N) is then the sum of the N lowest levels in the presence of the hole, and E_h(N+1) is the same sum plus one more level. The rearranged electrons disappear from the difference, and the next level remains. That level is computed with the hole present, and the hole can pull it down.

A small case separates the two effects. Take a ring of eight sites with levels alternating between +3 and −3 eV, hopping 1 eV, and four spinless electrons. A core hole lowers one upper site by 2 eV. The relaxation energy is 0.035 eV. The true addition energy is 3.000 eV, and with the hole it is 1.403 eV. The many-electron difference agrees with the fifth one-electron level calculated with the hole present. With a repulsion of 1 eV between neighbouring electrons, the two addition energies become 4.920 and 3.293 eV, so the discrepancy survives in that case too. The hole here acts on an upper site, where the added electron lives. An oxygen hole sits on the anion, which corresponds to a lower site. The ring's lowest empty level has amplitude only on upper sites, so without repulsion a hole confined to a lower site leaves the addition energy at 3.000 eV, and that level cannot be reached from the hole's site. The lowering needs an attraction that acts where the lowest empty states have amplitude.

**Q:** Must the hole lower the result? Could it raise it?

**A:** In a large crystal it cannot raise the lowest final state, though the observed onset can lie higher if that state is dark. One possible state with the hole has the extra electron at the conduction edge, far away from the hole. Its energy is E_h(N) + E_c. The lowest state cannot lie higher, so

E_h(N+1) ≤ E_h(N) + E_c.

Define E_b as the amount by which the left side falls short of the right. Then E_b ≥ 0 and

W − B₁ₛ = E_c − E_F − E_b.

If the valence edge E_v lies B_V below the Fermi level, then B_V = E_F − E_v. Adding this to both sides gives

W − (B₁ₛ − B_V) = E_c − E_v − E_b = E_g − E_b,

where E_g is the gap for adding and removing separate electrons. The apparent gap is too small by E_b.

**Q:** A conduction band is several eV wide. Why should one attractive site move its bottom edge at all?

**A:** It doesn't move the band. It may split one state off below it. Take a simple cubic lattice with one orbital per site, site energy 6t and hopping −t. The band is empty, so the added electron is a one-particle problem. The valence electrons' screening is absorbed into the strength U of the attraction. With k in radians per lattice spacing,

ε(k) = 2t(3 − cos kₓ − cos k_y − cos k_z).

From here on, energies are measured from the conduction edge, so the band runs from 0 to 12t. The hole sits on site 0, where absorption also places the electron:

H = H₀ − U|0⟩⟨0|.

For a state |ψ⟩ of energy E below the band, rearrange Hψ = Eψ:

(E − H₀)|ψ⟩ = −U|0⟩⟨0|ψ⟩.

Apply the inverse of E − H₀ and take the component on site 0. With G₀(E) = ⟨0|(E − H₀)⁻¹|0⟩,

⟨0|ψ⟩ = −U G₀(E)⟨0|ψ⟩.

The component ⟨0|ψ⟩ cannot vanish, since ψ would then be a state of the bare lattice below its own band. Hence 1 + U G₀(E) = 0. Put E = −q with q > 0 and expand in Bloch states, averaging over the Brillouin zone:

G₀(−q) = −⟨1/(q + ε(k))⟩ = −F(q).

The bound level therefore satisfies

U F(E_b) = 1.

**Q:** Does that have a solution for every U?

**A:** To see that, write 1/(q + ε) as the integral of e^(−(q+ε)s) over s from 0 to ∞. The three directions factorize, and the average of e^(2ts cos k) over k is the modified Bessel function I₀(2ts). So

F(q) = ∫₀^∞ ds e^(−qs) [e^(−2ts) I₀(2ts)]³.

F falls steadily as q grows. At large s the square bracket tends to (4πts)^(−1/2). Its cube falls as s^(−3/2), which is integrable, so F(0) is finite. A bound level then needs

U > U_c = 1/F(0).

In one or two dimensions the bracket appears to the first or second power, the integral diverges at q = 0, and any attractive U binds. The threshold belongs to a contact attraction in three dimensions. All of this assumes one band, with the attraction acting on the conduction orbital itself. In a two-sublattice insulator like the ring above, the local Green function on a lower site is the average of (E − 3)/(E² − 9 − ε²), with ε the hopping energy at each k. For −3 < E < 3 eV numerator and denominator are both negative, so this is positive and 1 + U G₀ = 0 has no solution there. When ε vanishes at some k, as in the ring with equal hoppings, that interval is the whole gap, and a contact attraction on the lower site binds nothing below the conduction edge. When ε never vanishes, the edge lies above 3 eV and has some weight on the lower sites, and a weak binding can appear: in a long chain with alternating hoppings of 1.5 and 0.5 eV, a 2 eV hole on a lower site binds a level 0.005 eV below the edge.

For t = 0.45 eV, F(0) = 0.5616 eV⁻¹ and U_c = 1.78 eV. With U = 2.50 eV the bound-level equation gives E_b = 0.347 eV. A direct Lanczos calculation on a periodic lattice of 51³ sites gives the same value.

**Q:** Can I see how the binding grows without solving U F(E_b) = 1 numerically?

**A:** There are two useful limits. Close to U_c, q is small and large s controls the change in F:

F(0) − F(q) ≈ (4πt)^(−3/2) ∫₀^∞ ds (1 − e^(−qs)) s^(−3/2).

The integral equals 2√(πq), so the right side is √q/(4πt^(3/2)). Since F(0) = 1/U_c and F(E_b) = 1/U,

E_b ≈ [4πt^(3/2)(1/U_c − 1/U)]².

At U = 2.20 eV this gives 0.165 eV, against 0.151 eV from the full equation.

For strong attraction, set D = q + 6t and C = cos kₓ + cos k_y + cos k_z, so that q + ε = D − 2tC. The average of C is zero and that of C² is 3/2. To second order in 2tC/D,

F ≈ 1/D + 6t²/D³.

Then UF = 1 becomes D ≈ U(1 + 6t²/D²). Replacing D by U in the small term gives

E_b ≈ U − 6t + 6t²/U.

The electron gains U but gives up the energy 6t that it had saved by spreading out. At U = 3.50 eV the estimate is 1.15 eV; the full result is 1.17 eV.

**Q:** Then for U below U_c my subtraction is right after all?

**A:** For this contact model and an ideally sharp spectrum, yes: the threshold stays at E_c. A finite box shows how the shift disappears. For L³ sites, F becomes a sum over allowed k. Separate the k = 0 term, and approximate the rest by F(0):

1/U ≈ 1/(L³q) + 1/U_c.

Solving for q,

q ≈ U/[(1 − U/U_c)L³].

This is consistent for large L because q shrinks faster than the level spacing, which scales as 1/L². For U = 1.20 eV the coefficient of 1/L³ is 3.68 eV. Direct lattice calculations with L = 25 and 51, extrapolated linearly in 1/L, give 3.67 eV. In a large crystal nothing remains below the edge.

**Q:** But does the absorption spectrum itself look unchanged?

**A:** No. The full local Green function obeys G = G₀ − U G₀G, obtained by expanding (E − H)⁻¹ once in the attraction. Therefore

G = G₀/(1 + U G₀).

If the transition reaches the orbital on site 0, the spectrum per unit squared transition amplitude is A = −Im G/π. Multiply numerator and denominator by the complex conjugate of 1 + UG₀. The term U|G₀|² is real, so inside the band

A(E) = ρ(E)/|1 + U G₀(E)|², with ρ = −Im G₀/π.

At the edge G₀ = −1/U_c, so a subcritical attraction multiplies the initial rise by 1/(1 − U/U_c)². For U = 1.20 eV that is a factor of 9.4. The threshold is unchanged but the intensity no longer follows the bare density of states.

**Q:** And above U_c, is the split-off state strong enough to be what I call the onset?

**A:** Near the bound level, expand 1 + UG₀ to first order:

1 + U G₀(E) ≈ U G₀′(−E_b)(E + E_b).

The numerator there is G₀ = −1/U. Because G₀(E) = −F(−E), its derivative is G₀′(−E_b) = F′(E_b), which is negative. The two minus signs give a positive weight:

Z = 1/[U²|F′(E_b)|].

For U = 2.50 eV, Z = 0.72. This core exciton carries 72% of the absorption strength in the model band, and the direct lattice calculation agrees.

**Q:** I read the onset by drawing a tangent to a broadened edge. Does that hide the exciton?

**A:** It adds a second bias. For a Lorentzian 1/(x² + η²), where η is the half width at half maximum, the second derivative vanishes on the rising side at x = −η/√3. Value divided by slope there is

(x² + η²)/(−2x) = (4η²/3)/(2η/√3) = 2η/√3.

The tangent reaches zero at −η/√3 − 2η/√3 = −√3η. With η = 0.08 eV that is 0.139 eV below the line centre. The exciton's tangent onset should thus lie near −0.347 − 0.139 = −0.486 eV, as the full broadened spectrum gives.

At the same η, with the tangent drawn at the first inflection point of the rising edge, the onset is about −0.136 eV with no attraction and −0.108 eV with U = 1.20 eV. The choice of point matters: with no attraction the spectrum is steepest just below 4t = 1.8 eV, and a tangent there would read about 1 eV above the edge. The weak attraction moves the reading upward by 0.028 eV although the sharp threshold has not moved. This is an effect of line shape on the tangent rule; I have no simple derivation of its sign. The strong attraction moves the reading down by 0.350 eV, close to E_b, because at this η the tangent bias of the bare edge (−0.136 eV) and of the Lorentzian line (−0.139 eV) nearly cancel. Both results depend on the line shape. The tangent to a Gaussian line of standard deviation σ reaches zero 2σ below its centre. With σ = 0.068 eV the weak and strong attractions move the reading down by 0.004 and 0.43 eV, and with σ = 0.24 eV by 0.060 and 0.67 eV.

**Q:** Return to my 1.45 eV. Where is the edge, and what happens to my band offset?

**A:** I can reproduce your numbers with an oxide gap of 5.80 eV and a valence edge 4.00 eV below the Fermi level. The true edge is then 5.80 − 4.00 = 1.80 eV above it. The exciton line appears at

W = 530.90 + 1.80 − 0.347 = 532.353 eV.

Here W is the line centre, without the tangent bias. Subtracting 530.90 eV returns your 1.453 eV.

Let the silicon valence edge lie 0.80 eV below the same Fermi level, with no potential drop in the probed layers. The valence offset is 4.00 − 0.80 = 3.20 eV. With a silicon gap of 1.12 eV,

true conduction offset = 5.80 − 3.20 − 1.12 = 1.48 eV,

apparent conduction offset = 5.453 − 3.20 − 1.12 = 1.133 eV.

If you put the apparent barrier into a thermionic-emission estimate at 300 K, with prefactor and field held fixed, the current is too large by exp(0.347/0.02585), about 7 × 10⁵. That factor does not describe tunnelling through a thin film.

**Q:** Can I just add 0.35 eV to data from hafnium dioxide?

**A:** No. The gap, offsets and hopping are round values in the rough regime of HfO₂ on silicon; with a spacing of 0.32 nm the band mass is 0.83 electron masses. But U was chosen for the demonstration. The real conduction band is mainly hafnium d with some oxygen p character, while the hole sits on oxygen. Site 0 and U therefore stand for an attraction felt by the conduction orbitals around the hole, and that attraction extends beyond one site. Keep U = 2.50 eV on the central site and add a Coulomb tail −e²/(4πε₀κr) elsewhere. With κ = 4, a rough electronic permittivity, E_b rises to 0.74 eV and the apparent offset falls to 0.74 eV. With κ = 20, a rough static value, E_b is 0.41 eV. For a vertical transition the ions are fixed, so the electronic value is the more relevant of the two. Making the hoppings 1.2t, 1.2t and 0.6t, at fixed bandwidth and without the tail, gives 0.38 eV; with 1.4t, 1.4t and 0.2t it is 0.48 eV. The bandwidth matters more: at the same U and without the tail, E_b is 0.52 eV for t = 0.40 eV and 0.20 eV for t = 0.50 eV.

The tail also removes the safe region below U_c. Spread an electron over a large radius R: its kinetic energy falls as 1/R², while the Coulomb attraction falls as 1/R. At large enough R the attraction wins, so a bound state exists.

The chosen broadening is narrow as well. Treat the bare hole as a charge in a cavity of radius R = 0.20 nm. The ionic relaxation energy is

λ = [e²/(8πε₀R)](1/4 − 1/20) = 0.72 eV.

For phonons of energy ħΩ = 0.07 eV, linear coupling gives the variance λħΩ coth(ħΩ/2k_BT), or a standard deviation of 0.24 eV at 300 K. This estimate applies to the photoemission line. In absorption the added electron partly neutralizes the hole, so the two lines need not have the same width. Reading one at its foot and the other at its centre adds another error. Electron-hole exchange, several coupled bands, charging and energy calibration are left out of all these figures.

**Q:** What measurement would give me the edge itself?

**A:** One whose final state has an added electron and no core hole. Inverse photoemission is of that kind, though its broadening and surface sensitivity still need care. An optical gap combined with the photoemission valence edge avoids the core hole, but leaves an attraction between the electron and a valence hole to be assessed. The K-edge can still supply the edge if E_b is obtained independently for the same oxide and the onset is read consistently. The numerical output below gives the main computed values; the other figures come from the formulas above or from evaluating the same models numerically at the stated settings.

Numbers as computed

```
Ring, no repulsion: true edge 3.0000 eV, with hole 1.4027 eV
Ring, no repulsion: one-electron level with hole 1.4027 eV
Ring, no repulsion: valence relaxation 0.0346 eV
Ring, repulsion 1 eV: true edge 4.9203 eV, with hole 3.2934 eV
Ring, repulsion 1 eV: valence relaxation 0.0234 eV
Hopping t = 0.45 eV; bandwidth = 5.40 eV
Site spacing = 0.32 nm; band mass = 0.827 electron masses
F(0) = 0.56162 1/eV; critical attraction U_c = 1.7805 eV
Main attraction U = 2.50 eV; weak attraction U = 1.20 eV
Binding energy E_b, formula = 0.34737 eV
Binding energy E_b, direct lattice = 0.34737 eV
Exciton share Z, formula = 0.71762; direct lattice = 0.71762
Binding energy at U = 2.20 eV: 0.1507 eV
Binding energy at U = 3.50 eV: 1.1667 eV
Weak U, depth below E_c, L = 25: 2.191e-04 eV
Weak U, depth below E_c, L = 51: 2.677e-05 eV
Depth times volume, extrapolated = 3.6731 eV; formula = 3.6804 eV
Broadening eta (half width) = 0.080 eV
Largest spectrum difference / peak = 1.24e-03
Tangent onset minus E_c at U = 0.00 eV: -0.1365 eV
Tangent onset minus E_c at U = 1.20 eV: -0.1085 eV
Tangent onset minus E_c at U = 2.50 eV: -0.4864 eV
Onset shift from U = 0: weak 0.0280 eV, main -0.3500 eV
Oxide gap = 5.80 eV; silicon gap = 1.12 eV
O 1s binding energy from E_F = 530.90 eV
Valence edge below E_F: oxide 4.00 eV, silicon 0.80 eV
K-edge exciton onset = 532.353 eV
E_c - E_F: true 1.800 eV, from subtraction 1.453 eV
Apparent oxide gap = 5.453 eV
Valence offset = 3.200 eV
Conduction offset: true 1.480 eV, apparent 1.133 eV
Temperature = 300 K; kT = 0.02585 eV
Thermionic leakage overestimate = 6.85e+05 times
Tail permittivities: electronic 4.0, static 20.0
E_b with electronic-screened Coulomb tail = 0.7441 eV
E_b with static-screened Coulomb tail = 0.4058 eV
E_b with hoppings 1.2t, 1.2t, 0.6t = 0.3762 eV
Ion cavity radius = 0.20 nm; phonon energy = 0.070 eV
Ionic relaxation around bare hole = 0.720 eV
Its thermal and zero-point broadening (sigma) = 0.240 eV
```
